\section*{Thiele Modulus of a Long Cylindrical Pore in Knudsen Flow}

\section{The exercise}

A vapour enters a straight cylindrical pore of diameter $d$ and depth $L\gg d$. The pore is open at one end, and its bottom does not react. The gas is so dilute that molecules collide with the wall and not with one another. At each wall hit a molecule reacts and stays in the film with probability $s$; otherwise it leaves again in a random direction that follows the cosine law. The pore has one temperature $T$, the probability $s$ is the same everywhere, and $\sqrt{3s}\ll1$.

Let $D$ be the axial diffusivity of the gas and $K$ the rate at which a gas molecule is lost to the wall. The Thiele modulus $\phi$ is defined by
\begin{equation}
\phi^2=\frac{K L^2}{D}. \label{def}
\end{equation}

\begin{enumerate}
\item Show that $\phi=(L/d)\sqrt{3s}$, so that temperature enters through $s$ alone.
\item Find the steady density along the pore, the ratio of bottom to mouth deposition, and the mean deposition relative to the mouth. Deposition here is that on the side wall, and its bottom value is taken at depth $L$.
\item Evaluate these for an HfO$_2$ liner in a hole with $d=100$ nm and $L=4000$ nm, for $s=10^{-4}$ at 600 K. What happens at 650 K if $s$ has an activation energy of 0.60 eV?
\end{enumerate}

\section{Hints}

\begin{enumerate}
\item Follow one flight from wall to wall. Describe its direction by the angle $\beta$ to the pore axis and the azimuth $\alpha$ measured from the inward wall normal. Seen along the axis, the flight is a chord of a circle.
\item The mean squared axial step and the mean flight time together give $D$. Fast molecules leave the wall more often than slow ones, so the mean of $1/v$ must be weighted with the flux.
\item Express $K$ through the same flight time, and see what cancels in $K/D$.
\item For the density, balance the gas entering and leaving a thin slice against the gas lost to its wall.
\end{enumerate}

\section{Full solution}

\subsection{Geometry of one flight}

The direction of flight has the component $\sin\beta\cos\alpha$ along the inward normal. The cosine law makes the probability proportional to this component times the solid angle $\sin\beta\,d\beta\,d\alpha$:
\begin{equation}
dP=\frac1\pi\,\sin^2\!\beta\,\cos\alpha\;d\beta\,d\alpha,
\qquad 0<\beta<\pi,\quad |\alpha|<\tfrac{\pi}{2}.
\end{equation}
The integrals over $\beta$ and $\alpha$ are $\pi/2$ and $2$, so the total probability is 1.

Projected on the cross-section, the path is a chord at angle $\alpha$ to the diameter, with length $d\cos\alpha$. The true path $\ell$ is longer by $1/\sin\beta$, and its axial part is $z=\ell\cos\beta$:
\begin{equation}
\ell=\frac{d\cos\alpha}{\sin\beta},\qquad z=d\cos\alpha\cot\beta .
\end{equation}
The averages needed are
\begin{align}
\langle \ell\rangle&=\frac d\pi\int_0^\pi\!\sin\beta\,d\beta
\int_{-\pi/2}^{\pi/2}\!\cos^2\!\alpha\,d\alpha
=\frac d\pi\cdot2\cdot\frac\pi2=d,\\
\langle z^2\rangle&=\frac{d^2}\pi\int_0^\pi\!\cos^2\!\beta\,d\beta
\int_{-\pi/2}^{\pi/2}\!\cos^3\!\alpha\,d\alpha
=\frac{d^2}\pi\cdot\frac\pi2\cdot\frac43=\frac{2d^2}{3}. \label{z2}
\end{align}
In the second line the factor $\cot^2\!\beta$ has turned $\sin^2\!\beta$ into $\cos^2\!\beta$. The mean of $z$ itself is zero, because $\beta$ and $\pi-\beta$ are equally likely.

\subsection{Flight time and diffusivity}

Let $f(v)$ be the normalized Maxwell distribution of speeds in the gas, with mean $\bar v=\sqrt{8k_BT/\pi m}$ for molecular mass $m$. Molecules of speed $v$ reach the wall at a rate proportional to $vf(v)$. In equilibrium they leave at the same rate, so the speeds of departing molecules are distributed as $vf(v)/\bar v$. Hence
\begin{equation}
\Big\langle\frac1v\Big\rangle=\int_0^\infty\frac1v\,\frac{vf(v)}{\bar v}\,dv=\frac1{\bar v},
\qquad
\tau=\langle\ell\rangle\Big\langle\frac1v\Big\rangle=\frac d{\bar v}.
\end{equation}
The mean time $\tau$ is a product of averages because speed and direction are independent.

Diffuse re-emission makes successive steps independent. After $N$ flights the mean squared axial displacement is therefore $N\langle z^2\rangle$. With $N=t/\tau$, and with $2Dt$ for diffusion along one axis,
\begin{equation}
D=\frac{\langle z^2\rangle}{2\tau}
=\frac12\cdot\frac{2d^2}{3}\cdot\frac{\bar v}{d}=\frac{d\,\bar v}{3}. \label{D}
\end{equation}
This is the Knudsen diffusivity. Here $t$ counts time in flight, which is the right clock for a steady balance written in terms of the gas density.

\subsection{Wall loss and the modulus}

For gas density $n$ with nearly isotropic velocities, the number of hits per unit wall area and time is
\begin{equation}
n\bar v\,\frac1{4\pi}\int_0^{2\pi}\!d\varphi\int_0^{\pi/2}\!\cos\theta\sin\theta\,d\theta
=n\bar v\cdot\frac{2\pi}{4\pi}\cdot\frac12=\frac{n\bar v}4 .
\end{equation}
A small $s$ is needed here, since a strongly absorbing wall would send back too few molecules to keep the velocities isotropic. A slice of thickness $dx$ has wall area $\pi d\,dx$ and contains $n\pi d^2dx/4$ molecules, so
\begin{equation}
K=\frac{s\,(n\bar v/4)\,\pi d\,dx}{n\,\pi d^2dx/4}=\frac{s\bar v}d=\frac s\tau. \label{K}
\end{equation}
Inserting (\ref{D}) and (\ref{K}) in (\ref{def}) gives
\begin{equation}
\phi^2=L^2\,\frac s\tau\,\frac{2\tau}{\langle z^2\rangle}
=\frac{2sL^2}{\langle z^2\rangle}=\frac{3sL^2}{d^2},
\qquad\boxed{\;\phi=\frac Ld\sqrt{3s}\;} \label{phi}
\end{equation}

The flight time has cancelled. A hotter or lighter gas moves along the pore faster, but it strikes the wall more often in the same proportion. What remains is a count of wall hits: a molecule needs about $N_L=L^2/\langle z^2\rangle$ flights to wander a distance $L$, and $\phi^2=2sN_L$. Pressure is absent as well, since both transport and loss are proportional to $n$. This requires an $s$ that does not depend on coverage.

\subsection{Density and deposition}

Let $x$ be the depth below the mouth. The axial flux is $-D\,dn/dx$. In the steady state, inflow minus outflow of a slice equals its wall loss:
\begin{equation}
D\frac{d^2n}{dx^2}=Kn
\quad\Longrightarrow\quad
\frac{d^2n}{dx^2}=\frac{\phi^2}{L^2}\,n .
\end{equation}
No gas passes the non-reacting bottom, so $dn/dx=0$ at $x=L$. This selects the cosine hyperbolic of the distance from the bottom. With $n=n_0$ at the mouth,
\begin{equation}
\frac{n(x)}{n_0}=\frac{\cosh[\phi(1-x/L)]}{\cosh\phi}. \label{profile}
\end{equation}
The deposition rate is proportional to $n$, so the two requested ratios are
\begin{equation}
\frac{n(L)}{n_0}=\frac1{\cosh\phi},\qquad
\frac1L\int_0^L\frac{n}{n_0}\,dx
=\frac1{\cosh\phi}\cdot\frac{\sinh\phi}{\phi}=\frac{\tanh\phi}\phi .
\end{equation}
For $\phi\ll1$ they become $1-\phi^2/2$ and $1-\phi^2/3$, and the film is nearly uniform. For $\phi\gg1$ the diffusion model puts the film within a depth of about $L/\phi=d/\sqrt{3s}$, whatever the length of the pore. A pore of length $2L$ open at both ends to the same gas has zero flux at its middle by symmetry, so the same formulas hold with $L$ as the half-length.

\subsection{The HfO$_2$ liner}

The precursor is hafnium tert-butoxide at 0.010 Torr. This pressure and the given $s$, size and temperature are rough values for low-pressure chemical vapour deposition in a deep hole. With $L/d=40$,
\begin{equation}
\phi=40\sqrt{3\times10^{-4}}=40\times0.01732=0.693 .
\end{equation}
The bottom receives $1/\cosh0.693=0.80$ of the mouth deposition, and the mean is $\tanh(0.693)/0.693=0.87$ of it. In terms of wall hits, $N_L=\frac32\times40^2=2400$ and $2sN_L=0.48=\phi^2$.

If $s\propto\exp(-E/k_BT)$, then (\ref{phi}) gives $\phi\propto\exp(-E/2k_BT)$ at fixed geometry: the modulus has half the activation energy of $s$. For $E=0.60$ eV, a rough value, heating from 600 K to 650 K raises $s$ by a factor of 2.44 and $\phi$ by $\sqrt{2.44}=1.56$, to 1.08. The bottom ratio falls from 0.80 to 0.61. At fixed $s$ the same heating would leave it unchanged.

\subsection{How good is the diffusion picture?}

The diffusion equation can be tested against a ballistic balance that contains no diffusivity. In that balance each wall element receives molecules directly from the mouth and from every other wall element, each of which re-emits a fraction $1-s$ of what it receives; the bottom acts as a mirror. A modulus is then fitted to the fluxes at half-depth and at the bottom. With $s$ chosen so that (\ref{phi}) gives $\phi=1$, the fitted value is too high by 1.65, 0.83 and 0.41 per cent for $L/d=20$, 40 and 80. The finite grid makes each of these values about 0.03 percentage points too low. The error roughly halves at each doubling of the length, which supports (\ref{phi}) as the long-pore limit. Its size and sign depend on the bottom: if the bottom is treated as a uniform diffuse emitter instead of a mirror, the fitted value is too low by roughly 0.6, 0.3 and 0.1 per cent, and the error again halves.

For the liner the ballistic fit gives $\phi=0.699$ instead of 0.693. The mean deposition, relative to a wall exposed to the outside gas, is 0.854 instead of 0.866. Most of this second difference comes from the mouth, where the density $n_0$ lies slightly below the outside density $n_r$. An estimate equates the net flux through the opening to the diffusive flux from (\ref{profile}):
\begin{equation}
\frac{\bar v}4(n_r-n_0)=\frac{D\,n_0}{L}\,\phi\tanh\phi .
\end{equation}
Dividing by $\bar vn_0/4$ and using $4D/\bar v=4d/3$ and $\phi d/L=\sqrt{3s}$,
\begin{equation}
\frac{n_0}{n_r}=\frac1{1+\frac43\sqrt{3s}\,\tanh\phi}=0.986 .
\end{equation}
The corrected mean is $0.986\times0.866=0.854$, close to the ballistic value. The estimate is rough and lumps several effects together. The ballistic wall flux just inside the mouth is 0.994 of the outside value, the cosh profile fitted deeper in the pore extrapolates to 0.989 at the mouth, and the slightly larger fitted modulus supplies the rest of the difference. Relative to the wall flux just inside the mouth, the ballistic bottom deposition is 0.79 at 600 K and 0.60 at 650 K, against 0.80 and 0.61 from the diffusion equation.

The picture fails deep in the pore when $\phi$ is large. The chance that one flight advances by more than $ud$ towards one end follows from the condition $\cot\beta>u/\cos\alpha$. For $u\gg1$ this means $\beta<\cos\alpha/u$, and with $\sin\beta\approx\beta$,
\begin{equation}
P(z>ud)\approx\frac1\pi\int_{-\pi/2}^{\pi/2}\!\cos\alpha\,
\frac{\cos^3\!\alpha}{3u^3}\,d\alpha
=\frac1{3\pi u^3}\cdot\frac{3\pi}8=\frac1{8u^3}.
\end{equation}
Long flights are thus suppressed by a power of the distance, while the density (\ref{profile}) decays exponentially when $\phi$ is large. Far enough down, the long flights win. For $s=0.1$ and $L/d=20$, where $\phi=10.95$, the diffusion result for the bottom flux relative to the mouth is $3.5\times10^{-5}$. The ballistic value, relative to the outside gas, is $4.7\times10^{-4}$, about 13 times larger. Taken relative to the wall flux at the mouth, it would be larger still. This value holds for a mirror bottom. A bottom that re-emits by the cosine law scatters the direct beam from the mouth, about $d^2/4L^2$ of the outside flux, onto the nearby wall; the flux on the last half-diameter of wall is then about $1.1\times10^{-3}$, some 30 times the diffusion result. A small $s$ weakens this failure at fixed $\phi$, but only slowly. For $\phi=12$ and a mirror bottom, the ballistic bottom flux relative to the wall flux at the mouth is about 11, 4 and 2 times the diffusion result for $s=10^{-2}$, $10^{-3}$ and $10^{-4}$. With a diffuse bottom the factor for $s=10^{-3}$ is roughly ten.

\subsection{The model beside a real liner}

With a rough molecular diameter of 0.9 nm, the mean free path is roughly 1.7 mm, about 17\,000 pore diameters, so gas collisions are negligible. For a rough desorption energy of 0.80 eV and an attempt rate of $10^{13}$ s$^{-1}$, the adsorbed precursor covers about 0.3 per cent of the surface at the mouth, which supports a constant $s$ for this choice of energy. The estimate is sensitive: with 1.00 eV the coverage would be about 12 per cent. A self-limiting process such as atomic layer deposition is different: there $s$ falls as the surface fills, and (\ref{phi}) does not describe the whole cycle. The assumption that any growing liner breaks is constant diameter. The film at the mouth grows at the rate $s\,n\bar v/4$ times the volume of one HfO$_2$ unit, about 0.036 nm$^3$. With the outside gas density for $n$, this is 1.43 nm/min, so a 5 nm film takes 3.5 min. If it were uniform, it would narrow the hole to 90 nm and raise $\phi$ to $(4000/90)\times0.01732=0.770$, which is 11 per cent above the starting value at fixed $s$. The value of $s$ matters more: since $\phi\propto\sqrt s$, an uncertainty of a factor of two in $s$ changes $\phi$ by a factor of 1.4.

\section{Variation 1: the bottom also reacts}

\emph{Let the flat bottom have the same reaction probability $s$ as the wall. How much does the side-wall deposition at depth $L$ change?}

The modulus is unchanged, because it describes the side wall. The diffusive flux must now supply the reaction at the bottom:
\begin{equation}
-D\frac{dn}{dx}\bigg|_{L}=\frac{s\bar v}4\,n(L).
\end{equation}
Put $y=\phi(1-x/L)$ and try $n=A(\cosh y+h\sinh y)$. Since $dy/dx=-\phi/L$, at the bottom $-dn/dx=A\phi h/L$ and $n(L)=A$. The condition gives
\begin{equation}
h=\frac{s\bar vL}{4D\phi}=\frac{3sL}{4d\phi}=\frac{\sqrt{3s}}4,
\qquad
\frac{n(L)}{n_0}=\frac1{\cosh\phi+\frac{\sqrt{3s}}4\sinh\phi},
\end{equation}
where $L/(d\phi)=1/\sqrt{3s}$ was used. For the liner $h=0.0043$, and the bottom ratio drops from 0.800 to 0.798. The relative drop is about $h\tanh\phi$. In the diffusion model it stays below $\sqrt{3s}/4$ however long the pore is, so it is small whenever $\sqrt{3s}\ll1$.

\section{Variation 2: molecules also creep along the wall}

\emph{Let an adsorbed molecule stay for a mean time $\tau_a$ before desorbing, and diffuse along the wall with diffusivity $D_s$. Does $\phi$ still depend on temperature through $s$ alone?}

Let $a$ be the number of adsorbed molecules per unit area and $k_r$ their reaction rate. The wall area per unit gas volume is $4/d$, so the steady balances of gas and adsorbate are
\begin{align}
D\,n''&=\frac4d\left(\frac{\bar vn}4-\frac a{\tau_a}\right),\\
D_s\,a''&=\frac a{\tau_a}+k_ra-\frac{\bar vn}4 .
\end{align}
Adding $4/d$ times the second to the first removes the exchange terms:
\begin{equation}
D\,n''+\frac{4D_s}d\,a''=\frac4d\,k_ra .
\end{equation}
An adsorbed molecule reacts before it desorbs with probability $s=k_r\tau_a/(1+k_r\tau_a)\approx k_r\tau_a$. To leading order in $s$, adsorption and desorption balance locally, so $a=\tau_a\bar vn/4$. Therefore
\begin{equation}
\left(D+\frac{D_s\tau_a\bar v}d\right)n''=\frac{s\bar v}d\,n,
\qquad
\phi^2=\frac{3s(L/d)^2}{1+3D_s\tau_a/d^2},
\end{equation}
after division by $D=d\bar v/3$. The answer is no: $D_s\tau_a$ brings in a temperature dependence of its own.

For hops of length $b$ with attempt rate $\nu$, hopping energy $E_h$ and desorption energy $E_d$, take $D_s=\frac14b^2\nu e^{-E_h/k_BT}$ and $\tau_a=\nu^{-1}e^{E_d/k_BT}$. Then
\begin{equation}
D_s\tau_a=\tfrac14b^2e^{(E_d-E_h)/k_BT},
\end{equation}
which falls on heating when $E_d>E_h$. With the rough values $b=0.3$ nm, $E_d=0.80$ eV and $E_h=0.40$ eV, the term $3D_s\tau_a/d^2$ is 0.015 at 600 K, and $\phi$ drops from 0.693 to 0.688. For these values the simple law is safe, but the correction grows as $1/d^2$ in narrower pores and exponentially with $E_d-E_h$. With $E_d=1.00$ eV and the same $E_h$, the term would be 0.74 and $\phi$ would fall to 0.53. The energies must therefore be known before surface diffusion is neglected.

The main inputs and results are collected in the numerical output that follows.

\section*{Table of computed values}
\begin{verbatim}
Pore diameter d = 100 nm, depth L = 4000 nm
Aspect ratio L/d = 40.0
Reaction probability s at 600 K = 1.0e-04
Precursor pressure = 0.010 Torr
Precursor mass = 470.9 u
Mean chord / d = 1.000000
Mean squared axial step / d^2 = 0.666667
Mean speed = 164.2 m/s
Mean flight time = 0.609 ns
Knudsen diffusivity = 0.0547 cm2/s
Wall loss rate s/tau = 1.6425e+05 1/s
Thiele modulus phi = 0.6928
phi, kinetic integrals, 400 K, 470.9 u = 0.6928
phi, kinetic integrals, 400 K, 28.0 u = 0.6928
phi, kinetic integrals, 600 K, 470.9 u = 0.6928
phi, kinetic integrals, 600 K, 28.0 u = 0.6928
phi, kinetic integrals, 900 K, 470.9 u = 0.6928
phi, kinetic integrals, 900 K, 28.0 u = 0.6928
Bottom / mouth deposition = 0.8002
Mean / mouth deposition = 0.8657
Activation energy of s = 0.60 eV
s at 650 K = 2.442e-04
phi at 650 K = 1.0826
Bottom / mouth at 650 K = 0.6077
HfO2 density used = 9.7 g/cm3
Growth rate at mouth = 1.429 nm/min
Time for 5 nm at mouth = 3.50 min
Ballistic fit, phi=1, L/d=20: error = 1.65 %
Ballistic fit, phi=1, L/d=40: error = 0.83 %
Ballistic fit, phi=1, L/d=80: error = 0.41 %
Example, ballistic fitted phi = 0.6991
Example, ballistic bottom / reservoir = 0.7882
Example, ballistic mean / reservoir = 0.8544
Mouth-resistance factor = 0.9863
Mean deposition with mouth factor = 0.8539
Bottom / mouth with reacting bottom = 0.7981
Strong absorption: s = 0.1, L/d = 20, phi = 10.95
  bottom flux: diffusion 3.50e-05, ballistic 4.68e-04
Molecular diameter used = 0.9 nm
Mean free path = 1.73 mm
Knudsen number (free path / d) = 1.73e+04
phi after uniform 5 nm film = 0.7698
Desorption, hopping energies = 0.80, 0.40 eV
Attempt rate = 1.0e+13 1/s, hop length = 0.3 nm
Adsorbed residence time = 0.524 us
Adsorbate coverage at mouth = 2.81e-03
Surface-diffusion term 3 Ds tau_a / d^2 = 0.0155
phi with surface diffusion = 0.6875
Gas diffusion time L^2/D = 2.92 us
\end{verbatim}
